# Chemical-potential drop across a line compound and the convex hull: a program that tests the result

```python
"""Chemical-potential drop of component B across a binary line compound b.

Result under test:
    drop_B = (1 - x_b) * (s_R - s_L),   drop_A = x_b * (s_R - s_L)
x   : atomic fraction of B;  g : Gibbs energy per atom (eV)
s_L : largest tie-line slope from b to any phase with smaller x
s_R : smallest tie-line slope from b to any phase with larger x
drop_B is positive if and only if b is a corner of the lower convex hull.
Example: B = oxygen, A = hafnium; HfO and Hf2O are hypothetical phases.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.spatial import ConvexHull


def tie_slopes(x, g, b):
    """Return s_L, s_R and the indices of the two neighbours."""
    left = [i for i in range(len(x)) if x[i] < x[b]]
    right = [i for i in range(len(x)) if x[i] > x[b]]

    def slope(i):
        return (g[i] - g[b]) / (x[i] - x[b])

    i_left = max(left, key=slope)
    i_right = min(right, key=slope)
    return slope(i_left), slope(i_right), i_left, i_right


def drop_b(x, g, b):
    s_left, s_right, _, _ = tie_slopes(x, g, b)
    return (1 - x[b]) * (s_right - s_left)


def allowed_range(x, g, b, component):
    """Range of mu_A (0) or mu_B (1) where b is stable, by linear programming."""
    rows = np.column_stack([1 - x, x])
    others = np.arange(len(x)) != b
    ends = []
    for sign in (1.0, -1.0):
        cost = np.zeros(2)
        cost[component] = sign
        res = linprog(cost, A_ub=rows[others], b_ub=g[others],
                      A_eq=rows[b:b + 1], b_eq=g[b:b + 1],
                      bounds=[(None, None)] * 2, method="highs")
        if not res.success:
            return None
        ends.append(res.x[component])
    return ends[1] - ends[0]


def transfer_reaction(x, g, b, i_left, i_right):
    """Move one B atom from right to left interface; balance by linear solve.
    Returns atoms of b formed and energy released."""
    # n_l (left phase) + B -> n_b b
    n_l, n_b = np.linalg.solve([[1 - x[i_left], -(1 - x[b])],
                                [x[i_left], -x[b]]], [0.0, -1.0])
    # n_r (right phase) -> m_b b + B
    n_r, m_b = np.linalg.solve([[1 - x[i_right], -(1 - x[b])],
                                [x[i_right], -x[b]]], [0.0, 1.0])
    formed = n_b + m_b
    released = n_l * g[i_left] + n_r * g[i_right] - formed * g[b]
    return formed, released


# ---- random phase sets: formula against hull, linear programme, reactions
rng = np.random.default_rng(7)
count_on = count_off = 0
worst = 0.0
for _ in range(30):
    x = np.r_[0.0, np.sort(rng.choice(np.arange(1, 20), 6, replace=False)) / 20, 1.0]
    g = -4 * x * (1 - x) * rng.uniform(0.6, 1.0, len(x))
    points = np.vstack([np.column_stack([x, g]), [0.5, 100.0]])
    corners = set(ConvexHull(points).vertices)
    for b in range(1, len(x) - 1):
        s_left, s_right, il, ir = tie_slopes(x, g, b)
        drop = drop_b(x, g, b)
        assert (drop > 0) == (b in corners)
        range_b = allowed_range(x, g, b, 1)
        if b in corners:
            count_on += 1
            range_a = allowed_range(x, g, b, 0)
            assert range_b is not None and range_a is not None
            worst = max(worst, abs(range_b - drop),
                        abs(range_a - x[b] * (s_right - s_left)))
        else:
            count_off += 1
            assert range_b is None
        formed, released = transfer_reaction(x, g, b, il, ir)
        chord = np.interp(x[b], [x[il], x[ir]], [g[il], g[ir]])
        a, c = x[b] - x[il], x[ir] - x[b]
        assert abs(released - drop) < 1e-9
        assert abs(formed - (1 - x[b]) * (a + c) / (a * c)) < 1e-9
        assert abs(formed * (chord - g[b]) - drop) < 1e-9
assert worst < 1e-5 and count_on > 20 and count_off > 20
print(f"random compounds on / off hull: {count_on} / {count_off}")

# ---- hafnium oxidation, energies per formula unit in eV
temperature = 1000.0
kT = const.k * temperature / const.e
G_dioxide = -10.0
print(f"temperature: {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"rough G of HfO2: {G_dioxide:.1f} eV per formula unit")
x3 = np.array([0.0, 2 / 3, 1.0])
g3 = np.array([0.0, G_dioxide / 3, 0.0])
sl, sr, _, _ = tie_slopes(x3, g3, 1)
drop_dioxide = drop_b(x3, g3, 1)
assert abs(drop_dioxide - allowed_range(x3, g3, 1, 1)) < 1e-6
print(f"HfO2: g = {g3[1]:.4f} eV/atom, s_L = {sl:.3f}, s_R = {sr:.3f} eV")
print(f"HfO2 alone: oxygen drop = {drop_dioxide:.3f} eV per O atom")
print(f"  = {drop_dioxide * const.e * const.N_A / 1000:.0f} kJ/mol O")
print(f"HfO2 alone: hafnium drop = {x3[1] * (sr - sl):.3f} eV per Hf atom")

# ---- hypothetical HfO between Hf and HfO2
x4 = np.array([0.0, 0.5, 2 / 3, 1.0])
trial_drops = []
for G_mono in (-5.3, -5.0, -4.8):
    g4 = np.array([0.0, G_mono / 2, G_dioxide / 3, 0.0])
    sl, sr, il, ir = tie_slopes(x4, g4, 1)
    assert (il, ir) == (0, 2)
    mu_left, mu_right = g4[1] + 0.5 * sl, g4[1] + 0.5 * sr
    # direct reactions: Hf + O = HfO  and  HfO + O = HfO2
    assert abs(mu_left - G_mono) < 1e-12
    assert abs(mu_right - (G_dioxide - G_mono)) < 1e-12
    depth = np.interp(0.5, [0, 2 / 3], [0, g4[2]]) - g4[1]
    trial_drops.append(mu_right - mu_left)
    print(f"trial HfO, G = {G_mono:.1f} eV: s_L = {sl:.2f}, s_R = {sr:.2f} eV")
    print(f"  mu_O left {mu_left:.2f}, right {mu_right:.2f} eV")
    print(f"  depth D = {1000 * depth:+.0f} meV/atom, "
          f"drop = {trial_drops[-1] + 0.0:+.2f} eV")
assert trial_drops[0] > 0 and abs(trial_drops[1]) < 1e-12 and trial_drops[2] < 0
G_stable = -5.3
g4 = np.array([0.0, G_stable / 2, G_dioxide / 3, 0.0])
formed, released = transfer_reaction(x4, g4, 1, 0, 2)
assert abs(released - trial_drops[0]) < 1e-12
print(f"stable trial HfO: atoms of HfO formed per O moved = {formed:.1f}")
drop_upper = drop_b(x4, g4, 2)
print(f"HfO2 drop with stable HfO beneath: {drop_upper:.2f} eV")
print(f"sum of both drops: {drop_upper + trial_drops[0]:.2f} eV")

# ---- false neighbour: Hf2O beside an unstable HfO
G_sub, G_unstable = -4.9, -4.8
x_sub = np.array([0.0, 1 / 3, 0.5])
g_sub = np.array([0.0, G_sub / 3, G_unstable / 2])
false_drop = drop_b(x_sub, g_sub, 1)
x_all = np.array([0.0, 1 / 3, 0.5, 2 / 3, 1.0])
g_all = np.array([0.0, G_sub / 3, G_unstable / 2, G_dioxide / 3, 0.0])
true_drop = drop_b(x_all, g_all, 1)
assert false_drop > 0 > true_drop and allowed_range(x_all, g_all, 1, 1) is None
print(f"trial Hf2O: G = {G_sub:.1f} eV, beside HfO of G = {G_unstable:.1f} eV")
print(f"  drop between Hf and unstable HfO: {false_drop:+.3f} eV")
print(f"  drop between Hf and HfO2: {true_drop:+.3f} eV")


# ---- finite homogeneity range: parabolic well instead of a line compound
def well_drop(curvature):
    """Oxygen drop and composition width of HfO from true common tangents."""
    xb, gb = 0.5, G_stable / 2
    s_l, s_r, _, _ = tie_slopes(x4, g4, 1)
    s_mid = 0.5 * (s_l + s_r)

    def energy(z):
        return gb + s_mid * (z - xb) + 0.5 * curvature * (z - xb)**2

    def slope(z):
        return s_mid + curvature * (z - xb)

    def miss(z, xn, gn):
        return energy(z) + slope(z) * (xn - z) - gn

    z_l = brentq(miss, xb - 0.02, xb, args=(x4[0], g4[0]), xtol=1e-15)
    z_r = brentq(miss, xb, xb + 0.02, args=(x4[2], g4[2]), xtol=1e-15)
    mu = [energy(z) + (1 - z) * slope(z) for z in (z_l, z_r)]
    return mu[1] - mu[0], z_r - z_l


curvature = 120.0
wide, width = well_drop(curvature)
narrow, width_narrow = well_drop(10 * curvature)
ratio = (wide - trial_drops[0]) / (narrow - trial_drops[0])
assert 9 < ratio < 11
print(f"HfO well of curvature {curvature:.0f} eV: width {width:.4f}, drop {wide:.4f} eV")
print(f"ten times stiffer: width {width_narrow:.5f}, drop {narrow:.5f} eV")
print(f"ratio of the two errors: {ratio:.2f}")

# ---- oxygen dissolved in the metal: theta = O atoms per Hf atom
theta_sat, repulsion = 0.25, 2.0
mu_hf = kT * np.log(1 - theta_sat) - 0.5 * repulsion * theta_sat**2
mu_o_sat = (G_dioxide - mu_hf) / 2
site_energy = (mu_o_sat - repulsion * theta_sat
               - kT * np.log(theta_sat / (1 - theta_sat)))


def metal_contact(xb, gb):
    """Largest slope from the compound to the solution, and its theta."""
    def negative_slope(t):
        G = (site_energy * t + 0.5 * repulsion * t**2
             + kT * (t * np.log(t) + (1 - t) * np.log(1 - t)))
        return -(gb - G / (1 + t)) / (xb - t / (1 + t))
    res = minimize_scalar(negative_slope, bounds=(1e-6, 0.95), method="bounded",
                          options={"xatol": 1e-10})
    return -res.fun, res.x


s_metal, theta_found = metal_contact(2 / 3, G_dioxide / 3)
mu_o_found = G_dioxide / 3 + s_metal / 3
assert abs(theta_found - theta_sat) < 1e-5 and abs(mu_o_found - mu_o_sat) < 1e-9


def mono_drop_solution(G_mono):
    s_m, _ = metal_contact(0.5, G_mono / 2)
    return (G_dioxide - G_mono) - (G_mono / 2 + 0.5 * s_m)


threshold = brentq(mono_drop_solution, -5.3, -5.0)
assert abs(threshold - (mu_hf + mu_o_sat)) < 1e-7
theta_mono = metal_contact(0.5, G_stable / 2)[1]
print(f"metal: saturation {theta_sat:.2f} O per Hf, repulsion {repulsion:.1f} eV")
print(f"  mu_Hf in saturated metal: {mu_hf:.4f} eV")
print(f"  HfO2 drop with saturated metal: {-mu_o_found:.3f} eV")
print(f"  stable trial HfO: drop {mono_drop_solution(G_stable):.3f} eV, "
      f"O per Hf {theta_mono:.3f}")
print(f"  G of HfO at which its drop vanishes: {threshold:.3f} eV")

# ---- sizes of other neglected effects for the HfO2 layer
pressure_torr = 1.0
shift_gas = 0.5 * kT * np.log(pressure_torr * const.torr / const.atm)
stress_gpa, volume_a3 = 1.0, 35.0
shift_stress = stress_gpa * 1e9 * volume_a3 * 1e-30 / const.e / 2
thickness_nm, interface_nm = 100.0, 10.0
share = thickness_nm / (thickness_nm + interface_nm)
voltage = drop_dioxide / 2          # purely ionic conduction, two electrons per oxygen ion
field = voltage / (thickness_nm * 1e-7) / 1e6
print(f"oxygen at {pressure_torr:.0f} Torr changes HfO2 drop by {shift_gas:.3f} eV")
print(f"compression {stress_gpa:.0f} GPa, {volume_a3:.0f} A^3 per HfO2, if hydrostatic, unlike the in-plane stress of a flat layer: "
      f"{-shift_stress:.3f} eV")
print(f"layer {thickness_nm:.0f} nm, interface resistance worth {interface_nm:.0f} nm")
print(f"  drop left inside the layer for a constant transport coefficient: {share * drop_dioxide:.2f} eV")
print(f"open-circuit voltage {voltage:.2f} V, field if all of it falls evenly across the layer {field:.2f} MV/cm")
print("all assertions hold")
```

It prints:

```
random compounds on / off hull: 112 / 68
temperature: 1000 K, kT = 0.0862 eV
rough G of HfO2: -10.0 eV per formula unit
HfO2: g = -3.3333 eV/atom, s_L = -5.000, s_R = 10.000 eV
HfO2 alone: oxygen drop = 5.000 eV per O atom
  = 482 kJ/mol O
HfO2 alone: hafnium drop = 10.000 eV per Hf atom
trial HfO, G = -5.3 eV: s_L = -5.30, s_R = -4.10 eV
  mu_O left -5.30, right -4.70 eV
  depth D = +150 meV/atom, drop = +0.60 eV
trial HfO, G = -5.0 eV: s_L = -5.00, s_R = -5.00 eV
  mu_O left -5.00, right -5.00 eV
  depth D = -0 meV/atom, drop = -0.00 eV
trial HfO, G = -4.8 eV: s_L = -4.80, s_R = -5.60 eV
  mu_O left -4.80, right -5.20 eV
  depth D = -100 meV/atom, drop = -0.40 eV
stable trial HfO: atoms of HfO formed per O moved = 4.0
HfO2 drop with stable HfO beneath: 4.70 eV
sum of both drops: 5.30 eV
trial Hf2O: G = -4.9 eV, beside HfO of G = -4.8 eV
  drop between Hf and unstable HfO: +0.200 eV
  drop between Hf and HfO2: -0.133 eV
HfO well of curvature 120 eV: width 0.0101, drop 0.6061 eV
ten times stiffer: width 0.00100, drop 0.60060 eV
ratio of the two errors: 10.19
metal: saturation 0.25 O per Hf, repulsion 2.0 eV
  mu_Hf in saturated metal: -0.0873 eV
  HfO2 drop with saturated metal: 4.956 eV
  stable trial HfO: drop 0.572 eV, O per Hf 0.128
  G of HfO at which its drop vanishes: -5.044 eV
oxygen at 1 Torr changes HfO2 drop by -0.286 eV
compression 1 GPa, 35 A^3 per HfO2, if hydrostatic, unlike the in-plane stress of a flat layer: -0.109 eV
layer 100 nm, interface resistance worth 10 nm
  drop left inside the layer for a constant transport coefficient: 4.55 eV
open-circuit voltage 2.50 V, field if all of it falls evenly across the layer 0.25 MV/cm
all assertions hold
```
